# Intrinsic coercive field of a ferroelectric in the quartic Landau model: a program that tests the result

```python
"""Intrinsic coercive field of a quartic Landau ferroelectric.
Result under test: Ec = Pr / (3 sqrt(3) eps0 chi), where
  Pr  = polarization at the zero-field minimum,
  chi = (1/eps0) dP/dE at that minimum,
  Ec  = opposing field at which the uniform metastable state disappears.
Equation of state: E = alpha P + beta P^3 (alpha < 0 < beta).
Working units: field MV/cm, polarization uC/cm2, energy density J/cm3;
these are mutually consistent because 1 MV/cm * 1 uC/cm2 = 1 J/cm3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve, minimize_scalar

EPS0 = const.epsilon_0 * 1e8 * 100.0      # (uC/cm2) per (MV/cm)
ROOT27 = 3.0 * np.sqrt(3.0)


def positive_states(alpha, beta, power, field):
    """Positive real solutions P of alpha P + beta P^power = field."""
    coeff = np.zeros(power + 1)
    coeff[0], coeff[-2], coeff[-1] = beta, alpha, -field
    roots = np.roots(coeff)
    real = np.abs(roots.imag) < 1e-9 * np.abs(roots).max()
    return np.sort(roots.real[real & (roots.real > 0)])


def fit_well(pr, chi, background=0.0, power=3):
    """Find alpha, beta numerically from the minimum and its total response."""
    step = 0.05

    def mismatch(x):
        a, b = -np.exp(x[0]), np.exp(x[1])
        p0 = positive_states(a, b, power, 0.0)[-1]
        up = positive_states(a, b, power, step)[-1]
        down = positive_states(a, b, power, -step)[-1]
        total = (up - down) / (2 * step * EPS0) + background
        return [np.log(p0 / pr), np.log(total / chi)]

    x, _, flag, message = fsolve(
        mismatch, [0.0, -(power - 1) * np.log(100.0)], full_output=True)
    assert np.max(np.abs(mismatch(x))) < 1e-7, message
    return -np.exp(x[0]), np.exp(x[1])


def stability_limit(alpha, beta, power=3):
    """Bisect for the opposing field at which minimum and saddle vanish."""
    low, high = 0.0, 1000.0
    for _ in range(60):
        middle = 0.5 * (low + high)
        if len(positive_states(alpha, beta, power, -middle)) == 2:
            low = middle
        else:
            high = middle
    return 0.5 * (low + high)


def close(value, reference, tolerance):
    return abs(value / reference - 1.0) < tolerance


# Main result, for several wells; finite differences limit the accuracy.
for pr_test, chi_test in [(120.0, 10.0), (60.0, 25.0), (140.0, 7.0)]:
    a_test, b_test = fit_well(pr_test, chi_test)
    assert close(stability_limit(a_test, b_test),
                 pr_test / (ROOT27 * EPS0 * chi_test), 1e-4)

pr_si, chi = 1.2, 10.0
pr = pr_si * 100.0
alpha, beta = fit_well(pr, chi)
ec = stability_limit(alpha, beta)
assert close(alpha, -1 / (2 * EPS0 * chi), 1e-4)
assert close(beta, 1 / (2 * EPS0 * chi * pr**2), 1e-4)
assert 25.5 < ec < 26.5

# Polarization at the limit and in the state reached after reversal.
p_limit = positive_states(alpha, beta, 3, -ec * (1 - 1e-8)).mean()
assert close(p_limit, pr / np.sqrt(3), 1e-4)


def relax(field):
    flow = solve_ivp(lambda t, p: -(alpha * p + beta * p**3 + field),
                     (0, 1000), [pr], method="LSODA", rtol=1e-8, atol=1e-8)
    return flow.y[0, -1]


p_below, p_above = relax(0.99 * ec), relax(1.01 * ec)
assert p_below > p_limit and p_above < -pr
p_reversed = relax(1.001 * ec)
assert close(p_reversed, -2 * pr / np.sqrt(3), 1e-3)


def barrier(field):
    """Energy density from metastable minimum to saddle, opposing field."""
    def energy(p):
        return alpha * p**2 / 2 + beta * p**4 / 4 + field * p
    states = positive_states(alpha, beta, 3, -field)
    saddle = states[0] if field > 0 else 0.0
    return energy(saddle) - energy(states[-1])


barrier0 = barrier(0.0)
assert close(barrier0, pr**2 / (8 * EPS0 * chi), 1e-4)
assert close(ec, 8 * barrier0 / (ROOT27 * pr), 1e-4)

# The number 10 read as relative permittivity, so that chi = 9.
ec_permittivity = stability_limit(*fit_well(pr, chi - 1))

# Part of the response belongs to a linear electronic background.
chi_back = 3.5
ec_back = stability_limit(*fit_well(pr, chi, background=chi_back))
assert close(ec_back, pr / (ROOT27 * EPS0 * (chi - chi_back)), 1e-4)

# Sextic instead of quartic well, same minimum and same susceptibility.
ec_sextic = stability_limit(*fit_well(pr, chi, power=5), power=5)
assert close(ec_sextic, 5**-1.25 * pr / (EPS0 * chi), 1e-4)

# Strain coupling: energy a P^2/2 + b P^4/4 - q s P^2 + c s^2/2.
piezo_si, stiff_field_gpa = 2.5, 250.0
piezo, stiff_field = piezo_si * 100, stiff_field_gpa * 1000
curvature = 1 / (EPS0 * chi)
stiff_pol = stiff_field + piezo**2 * curvature
coupling = piezo * curvature / (2 * pr)
strain0 = coupling * pr**2 / stiff_pol
alpha_bare = alpha + 2 * coupling * strain0


def coupled_energy(p, strain):
    return (alpha_bare * p**2 / 2 + beta * p**4 / 4
            - coupling * strain * p**2 + stiff_pol * strain**2 / 2)


p_grid = np.linspace(0, 1.1 * pr, 441)
free = np.array([minimize_scalar(lambda s: coupled_energy(p, s),
                                 bracket=(0.0, 0.1)).fun for p in p_grid])
frozen = coupled_energy(p_grid, strain0)
ec_free = np.max(-np.gradient(free, p_grid))
ec_frozen = np.max(-np.gradient(frozen, p_grid))
i0 = np.argmin(free)
h = p_grid[1] - p_grid[0]
assert abs(p_grid[i0] - pr) < 1.01 * h
chi_free = h**2 / (free[i0 + 1] - 2 * free[i0] + free[i0 - 1]) / EPS0
assert close(chi_free, chi + piezo**2 / (EPS0 * stiff_field), 2e-3)
assert close(ec_free, pr / (ROOT27 * EPS0 * chi_free), 2e-3)
assert close(ec_frozen, ec, 1e-3)

# Interband tunnelling in a two-band model, at zero transverse momentum.
gap_ev, mass_ratio, cell_nm = 5.0, 0.3, 0.5
gap, mass = gap_ev * const.e, mass_ratio * const.m_e


def tunnel_exponent(field):
    """Twice the integral of the decay constant across the gap."""
    speed = np.sqrt(gap / (2 * mass))
    area = quad(lambda x: np.sqrt(max(0.25 - x * x, 0.0)), -0.5, 0.5)[0]
    return 2 * area * gap**2 / (const.hbar * speed * const.e * field * 1e8)


def tunnel_rate(field):
    attempts = const.e * field * 1e8 * cell_nm * 1e-9 / const.h
    return attempts * np.exp(-tunnel_exponent(field))


breakdown, observed = 10.0, 4.0
for f in (breakdown, ec):
    closed = (np.pi * np.sqrt(mass) * gap**1.5
              / (2 * np.sqrt(2) * const.hbar * const.e * f * 1e8))
    assert close(tunnel_exponent(f), closed, 1e-6)
p_breakdown = positive_states(alpha, beta, 3, -breakdown)[-1]
assert breakdown < ec and p_breakdown > p_limit

# Block reversed thermally as a unit, without wall or bound-charge energy.
block_nm3, attempt_hz, wait_s = 1.0, 1e13, 1e-3
to_ev = 1e-21 / const.e                  # J/cm3 times nm3, in eV


def thermal_field(temperature):
    reach = (const.k * temperature / const.e * np.log(attempt_hz * wait_s))
    field = brentq(lambda f: barrier(f) * block_nm3 * to_ev - reach,
                   0.01 * ec, 0.9999 * ec)
    return reach, field


reach300, ec300 = thermal_field(300.0)
reach600, ec600 = thermal_field(600.0)
assert ec600 < ec300 < ec
film_nm, formula_nm3 = 10.0, 0.022

print(f"Remanent polarization, input: {pr_si:.1f} C/m2 = {pr:.0f} uC/cm2")
print(f"Susceptibility at the minimum, input: {chi:.0f} (no unit)")
print(f"alpha: {alpha * 1e12:.3e} cm/F")
print(f"beta: {beta * 1e24:.3e} cm^5/(F C^2)")
print(f"Field scale Pr/(eps0 chi): {pr / (EPS0 * chi):.1f} MV/cm")
print(f"Factor 1/(3 sqrt 3): {1 / ROOT27:.4f} (no unit)")
print(f"Intrinsic coercive field: {ec:.2f} MV/cm = {ec * 1e8:.3e} V/m")
print(f"Polarization at stability limit: {p_limit:.1f} uC/cm2")
print(f"Polarization after reversal at limit: {p_reversed:.1f} uC/cm2")
print(f"Relaxed P at 0.99 Ec: {p_below:.1f} uC/cm2")
print(f"Relaxed P at 1.01 Ec: {p_above:.1f} uC/cm2")
print(f"Zero-field barrier: {barrier0:.0f} J/cm3")
print(f"Formula-unit volume, rough input: {formula_nm3:.3f} nm3")
print(f"Barrier per formula unit: {barrier0 * formula_nm3 * to_ev:.2f} eV")
print(f"Film thickness, input: {film_nm:.0f} nm")
print(f"Voltage across film at Ec: {ec * film_nm * 0.1:.1f} V")
print(f"Breakdown field, rough input: {breakdown:.0f} MV/cm")
print(f"Ec / breakdown field: {ec / breakdown:.1f} (no unit)")
print(f"Opposed-state P at breakdown field: {p_breakdown:.1f} uC/cm2")
print(f"Observed coercive field, rough input: {observed:.0f} MV/cm")
print(f"Ec / observed coercive field: {ec / observed:.1f} (no unit)")
print(f"Ec if 10 is the permittivity: {ec_permittivity:.1f} MV/cm")
print(f"Background susceptibility, rough input: {chi_back:.1f} (no unit)")
print(f"Ec with this background: {ec_back:.1f} MV/cm")
print(f"Ec for sextic well: {ec_sextic:.1f} MV/cm")
print(f"Piezoelectric coefficient, rough input: {piezo_si:.1f} C/m2")
print(f"Stiffness at fixed field, rough input: {stiff_field_gpa:.0f} GPa")
print(f"Remanent strain in coupled model: {100 * strain0:.1f} %")
print(f"Susceptibility at free strain: {chi_free:.1f} (no unit)")
print(f"Ec at frozen strain: {ec_frozen:.1f} MV/cm")
print(f"Ec at free strain: {ec_free:.1f} MV/cm")
print(f"Band gap, rough input: {gap_ev:.1f} eV")
print(f"Band mass, rough input: {mass_ratio:.1f} electron masses")
print(f"Cell length along field, rough input: {cell_nm:.1f} nm")
print(f"Tunnel exponent at breakdown: {tunnel_exponent(breakdown):.1f}")
print(f"Tunnel exponent at Ec: {tunnel_exponent(ec):.1f} (no unit)")
print(f"Tunnel rate at breakdown: {tunnel_rate(breakdown):.0e} 1/s")
print(f"Tunnel rate at Ec: {tunnel_rate(ec):.0e} 1/s, no transverse momentum")
print(f"Block volume, input: {block_nm3:.0f} nm3")
print(f"Attempt rate, input: {attempt_hz:.0e} 1/s")
print(f"Waiting time, input: {wait_s * 1e3:.0f} ms")
print(f"Block barrier at zero field: {barrier0 * block_nm3 * to_ev:.1f} eV")
print(f"Barrier crossed in that time, 300 K: {reach300:.2f} eV")
print(f"Barrier crossed in that time, 600 K: {reach600:.2f} eV")
print(f"Block reversal field at 300 K: {ec300:.1f} MV/cm")
print(f"Block reversal field at 600 K: {ec600:.1f} MV/cm")
print("verified")
```

It prints:

```
Remanent polarization, input: 1.2 C/m2 = 120 uC/cm2
Susceptibility at the minimum, input: 10 (no unit)
alpha: -5.647e+11 cm/F
beta: 3.922e+19 cm^5/(F C^2)
Field scale Pr/(eps0 chi): 135.5 MV/cm
Factor 1/(3 sqrt 3): 0.1925 (no unit)
Intrinsic coercive field: 26.08 MV/cm = 2.608e+09 V/m
Polarization at stability limit: 69.3 uC/cm2
Polarization after reversal at limit: -138.6 uC/cm2
Relaxed P at 0.99 Ec: 74.9 uC/cm2
Relaxed P at 1.01 Ec: -138.7 uC/cm2
Zero-field barrier: 2033 J/cm3
Formula-unit volume, rough input: 0.022 nm3
Barrier per formula unit: 0.28 eV
Film thickness, input: 10 nm
Voltage across film at Ec: 26.1 V
Breakdown field, rough input: 10 MV/cm
Ec / breakdown field: 2.6 (no unit)
Opposed-state P at breakdown field: 109.9 uC/cm2
Observed coercive field, rough input: 4 MV/cm
Ec / observed coercive field: 6.5 (no unit)
Ec if 10 is the permittivity: 29.0 MV/cm
Background susceptibility, rough input: 3.5 (no unit)
Ec with this background: 40.1 MV/cm
Ec for sextic well: 18.1 MV/cm
Piezoelectric coefficient, rough input: 2.5 C/m2
Stiffness at fixed field, rough input: 250 GPa
Remanent strain in coupled model: 5.3 %
Susceptibility at free strain: 12.8 (no unit)
Ec at frozen strain: 26.1 MV/cm
Ec at free strain: 20.3 MV/cm
Band gap, rough input: 5.0 eV
Band mass, rough input: 0.3 electron masses
Cell length along field, rough input: 0.5 nm
Tunnel exponent at breakdown: 24.6
Tunnel exponent at Ec: 9.4 (no unit)
Tunnel rate at breakdown: 2e+03 1/s
Tunnel rate at Ec: 2e+10 1/s, no transverse momentum
Block volume, input: 1 nm3
Attempt rate, input: 1e+13 1/s
Waiting time, input: 1 ms
Block barrier at zero field: 12.7 eV
Barrier crossed in that time, 300 K: 0.60 eV
Barrier crossed in that time, 600 K: 1.19 eV
Block reversal field at 300 K: 22.6 MV/cm
Block reversal field at 600 K: 20.6 MV/cm
verified
```
